# Net Spin Polarization of Dangling Bonds in a Low-k Film: a program that tests the result

```python
"""
Result under test: a film with N = n*A*d neutral dangling bonds (spin 1/2)
has the net polarized spin number  dN = N*tanh(x),  x = g*muB*B/(2*k*T).
n: density of neutral bonds, A: area, d: thickness, g: g factor,
muB: Bohr magneton, B: magnetic field, k: Boltzmann constant, T: temperature.
dN is the population difference of the two Zeeman levels in equilibrium.
The program also sizes charging, exchange, dipole fields, g shift and heating.
"""
import itertools
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded
from scipy.spatial import cKDTree

k_B, h, q, eps0 = const.k, const.h, const.e, const.epsilon_0
mu_B = const.physical_constants["Bohr magneton"][0]
g = abs(const.physical_constants["electron g factor"][0])

# Inputs of the example
density_cm3, area_cm2, thickness_nm = 1e18, 1.0, 100.0
field_T, temp_K = 0.34, 300.0
# Rough values used only to size the neglected effects
eps_r, U_eV, J0_eV, decay_nm = 2.7, 0.3, 1.0, 0.3
g_shift, face_field_MVcm, use_temp_K = 0.003, 1.0, 378.0


def zeeman_ratio(B, T):
    return g * mu_B * B / (2 * k_B * T)


volume_cm3 = area_cm2 * thickness_nm * 1e-7
N = density_cm3 * volume_cm3
x = zeeman_ratio(field_T, temp_K)
P = np.tanh(x)
net = N * P
spread = np.sqrt(N) / np.cosh(x)
moment = net * g * mu_B / 2
frequency = g * mu_B * field_T / h
kT_eV = k_B * temp_K / q

# Polarization and splitting from the spin Hamiltonian in a tilted field
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
direction = np.array([2.0, -1.0, 2.0]) / 3.0
spin_along = direction[0] * sx + direction[1] * sy + direction[2] * sz
for B, T in [(field_T, temp_K), (5.0, 2.0)]:
    H_over_kT = g * mu_B * B * spin_along / 2 / (k_B * T)
    rho = expm(-H_over_kT)
    rho /= np.trace(rho)
    polar = -np.trace(rho @ spin_along).real
    assert np.isclose(polar, np.tanh(zeeman_ratio(B, T)), rtol=1e-9)
    levels = np.linalg.eigvalsh(H_over_kT) * k_B * T
    assert np.isclose((levels[1] - levels[0]) / h, g * mu_B * B / h, rtol=1e-9)

# Size of the error made by replacing tanh(x) with x
linear_error = x**2 / 3
x_mp = mp.mpf(float(x))
error_mp = x_mp / mp.tanh(x_mp) - 1
assert abs(float(error_mp) / linear_error - 1) < 1e-5

# Mean and spread of the population difference from all microstates
n_small, x_test = 10, 0.7
states = np.array(list(itertools.product([-1, 1], repeat=n_small)))
difference = states.sum(axis=1)
weights = np.exp(x_test * difference)
weights /= weights.sum()
mean = weights @ difference
variance = weights @ (difference - mean) ** 2
assert np.isclose(mean, n_small * np.tanh(x_test), rtol=1e-10)
assert np.isclose(variance, n_small / np.cosh(x_test) ** 2, rtol=1e-10)

# Spin moment of the film from the field derivative of the free energy
mp.mp.dps = 40
slope = mp.mpf(float(g * mu_B / (2 * k_B * temp_K)))
log_Z = lambda B: mp.log(mp.exp(slope * B) + mp.exp(-slope * B))
moment_from_F = N * k_B * temp_K * float(mp.diff(log_Z, mp.mpf(field_T)))
assert np.isclose(moment_from_F, moment, rtol=1e-8)


# Neutral fraction of a bond; energies are in units of kT
def neutral_fraction(mu_minus_level, U, xz):
    single = 2 * np.cosh(xz) * np.exp(mu_minus_level)
    double = np.exp(2 * mu_minus_level - U)
    return single / (1 + single + double)


n_op, one = np.diag([0.0, 1.0]), np.eye(2)
n_up, n_dn = np.kron(n_op, one), np.kron(one, n_op)
for shift, U, xz in [(0.4, 2.0, 0.6), (3.0, 4.0, 0.2), (-1.0, 1.5, 1.1)]:
    H_site = -shift * (n_up + n_dn) + U * n_up @ n_dn + xz * (n_up - n_dn)
    rho = expm(-H_site)
    rho /= np.trace(rho)
    single_op = n_up + n_dn - 2 * n_up @ n_dn
    fraction = neutral_fraction(shift, U, xz)
    assert np.isclose(np.trace(rho @ single_op), fraction, rtol=1e-10)
    polar = np.trace(rho @ (n_dn - n_up))
    assert np.isclose(polar, fraction * np.tanh(xz), rtol=1e-10)
U_kT = U_eV / kT_eV
neutral_mid = neutral_fraction(U_kT / 2, U_kT, x)
neutral_edge = neutral_fraction(0.0, U_kT, x)
assert np.isclose(neutral_mid, 1 / (1 + np.exp(-U_kT / 2)), rtol=1e-6)
assert abs(neutral_edge - 2 / 3) < 1e-4

# Charging law against Poisson's equation with an uneven charge profile
all_charged_Vm = q * N / (eps_r * eps0 * area_cm2 * 1e-4)
thickness_m, cells = thickness_nm * 1e-9, 1000
step = thickness_m / cells
position = np.linspace(0, 1, cells + 1)
charge = q * density_cm3 * 1e6 * 2 * position
bands = np.ones((3, cells - 1))
bands[1] = -2
phi = np.zeros(cells + 1)
source = -charge[1:-1] * step**2 / (eps_r * eps0)
phi[1:-1] = solve_banded((1, 1), bands, source)
E_left = -(-3 * phi[0] + 4 * phi[1] - phi[2]) / (2 * step)
E_right = -(3 * phi[-1] - 4 * phi[-2] + phi[-3]) / (2 * step)
assert np.isclose(E_right - E_left, all_charged_Vm, rtol=1e-4)
all_charged_MVcm = all_charged_Vm / 1e8
charged_fraction = face_field_MVcm / all_charged_MVcm


# Weak-field polarization factor of an antiferromagnetic pair
def pair_factor(J_over_kT):
    return 4 / (3 + np.exp(J_over_kT))


small_x = 1e-3
total_z = (np.kron(sz, one) + np.kron(one, sz)) / 2
spin_dot = sum(np.kron(s, s) for s in (sx, sy, sz)) / 4
for J in (0.0, 1.0, 3.0, -2.0):
    rho = expm(-(J * spin_dot + 2 * small_x * total_z))
    rho /= np.trace(rho)
    per_spin = -np.trace(rho @ total_z).real
    assert np.isclose(per_spin / small_x, pair_factor(J), rtol=1e-5)


# Chance of a neighbour within a radius, tested on random periodic points
def near_chance(n, r):
    return 1 - np.exp(-4 * np.pi * n * r**3 / 3)


rng = np.random.default_rng(7)
count = 20000
points = rng.random((count, 3))
nearest = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1]
for radius in (0.015, 0.020):
    assert abs(np.mean(nearest < radius) - near_chance(count, radius)) < 0.02

# Polarization lost to exchange with the nearest neighbour
n_nm3 = density_cm3 * 1e-21
r_exchange = decay_nm / 2 * np.log(J0_eV / kT_eV)
close_fraction = near_chance(n_nm3, r_exchange)


def lost_density(r):
    J = J0_eV * np.exp(-2 * r / decay_nm) / kT_eV
    chance = 4 * np.pi * n_nm3 * r**2 * np.exp(-4 * np.pi * n_nm3 * r**3 / 3)
    return chance * (1 - pair_factor(J))


exchange_loss = quad(lost_density, 0, 5, epsabs=1e-12, limit=200)[0]
assert 0.5 < exchange_loss / close_fraction < 2

# On-axis dipole field at the distance n^(-1/3), tested with a current loop
spacing_nm = n_nm3 ** (-1 / 3)
distance = spacing_nm * 1e-9
spin_moment = g * mu_B / 2
dipole_T = const.mu_0 * 2 * spin_moment / (4 * np.pi * distance**3)
loop_R = distance / 100
current = spin_moment / (np.pi * loop_R**2)
angle = 2 * np.pi * np.arange(200) / 200
zero = np.zeros_like(angle)
segment = np.stack([-np.sin(angle), np.cos(angle), zero], axis=1)
segment *= loop_R * 2 * np.pi / 200
to_point = np.stack([-loop_R * np.cos(angle), -loop_R * np.sin(angle),
                     zero + distance], axis=1)
cubed = np.linalg.norm(to_point, axis=1)[:, None] ** 3
loop_B = const.mu_0 * current / (4 * np.pi) * np.sum(
    np.cross(segment, to_point) / cubed, axis=0)
assert np.isclose(loop_B[2], dipole_T, rtol=1e-3)

# Headline claim and temperature of use
assert round(net / 1e9) == 8
net_hot = N * np.tanh(zeeman_ratio(field_T, use_temp_K))

print("INPUTS")
print(f"Neutral dangling-bond density: {density_cm3:.1e} cm^-3")
print(f"Area: {area_cm2:.1f} cm2; thickness: {thickness_nm:.0f} nm")
print(f"Field: {field_T:.2f} T; temperature: {temp_K:.0f} K")
print(f"g factor: {g:.5f}")
print(f"Bohr magneton: {mu_B:.5e} J/T")
print(f"Boltzmann constant: {k_B:.6e} J/K")
print("MAIN RESULT")
print(f"Film volume: {volume_cm3:.2e} cm3")
print(f"Number of spins N: {N:.3e}")
print(f"Zeeman splitting: {g * mu_B * field_T:.4e} J")
print(f"Thermal energy kT: {k_B * temp_K:.4e} J = {kT_eV:.5f} eV")
print(f"Resonance frequency: {frequency / 1e9:.3f} GHz")
print(f"Ratio x: {x:.4e}")
print(f"Polarization tanh(x): {P:.4e}, one spin in {1 / P:.0f}")
print(f"Relative error of tanh(x) = x: {linear_error:.2e}")
print(f"Lower-level population: {N * (1 + P) / 2:.5e}")
print(f"Upper-level population: {N * (1 - P) / 2:.5e}")
print(f"Net polarized spins: {net:.3e} = {net / 1e9:.2f} billion")
print(f"Spins moved from equal populations: {net / 2:.3e}")
print(f"Thermal spread of net number: {spread:.2e}")
print(f"Spread / net number: {spread / net:.2e}")
print(f"Magnetic moment of the dangling-bond spins: {moment:.3e} A m2")
print("NEGLECTED EFFECTS (rough model inputs)")
print(f"Relative permittivity: {eps_r:.1f}; U: {U_eV:.1f} eV")
print(f"Neutral fraction, middle of window: {neutral_mid:.4f}")
print(f"Neutral fraction, edge of window: {neutral_edge:.4f}")
print(f"Face-field difference, all charged: {all_charged_MVcm:.2f} MV/cm")
print(f"Face-field difference assumed: {face_field_MVcm:.1f} MV/cm")
print(f"Net charged fraction at that field: {100 * charged_fraction:.1f} %")
print(f"Net spins left, one-sign bond charge: {net * (1 - charged_fraction):.2e}")
print(f"Exchange J0: {J0_eV:.1f} eV; decay length a: {decay_nm:.1f} nm")
print(f"Distance where J = kT: {r_exchange:.3f} nm")
print(f"Chance of a neighbour that close: {close_fraction:.2e}")
print(f"Polarization fraction lost to exchange: {exchange_loss:.2e}")
print(f"Length n^(-1/3), beyond mean nearest neighbour: {spacing_nm:.1f} nm")
print(f"Dipole field at that distance: {dipole_T * 1e6:.2f} microtesla")
print(f"Dipole field / applied field: {dipole_T / field_T:.1e}")
print(f"Assumed g shift: {g_shift:.3f}; effect: {100 * g_shift / g:.2f} %")
print(f"Net spins at {use_temp_K:.0f} K: {net_hot:.3e}")
print(f"Change from {temp_K:.0f} K: {100 * (net_hot / net - 1):.1f} %")
print("PASS")
```

Running it gives:

```
INPUTS
Neutral dangling-bond density: 1.0e+18 cm^-3
Area: 1.0 cm2; thickness: 100 nm
Field: 0.34 T; temperature: 300 K
g factor: 2.00232
Bohr magneton: 9.27401e-24 J/T
Boltzmann constant: 1.380649e-23 J/K
MAIN RESULT
Film volume: 1.00e-05 cm3
Number of spins N: 1.000e+13
Zeeman splitting: 6.3136e-24 J
Thermal energy kT: 4.1419e-21 J = 0.02585 eV
Resonance frequency: 9.528 GHz
Ratio x: 7.6216e-04
Polarization tanh(x): 7.6216e-04, one spin in 1312
Relative error of tanh(x) = x: 1.94e-07
Lower-level population: 5.00381e+12
Upper-level population: 4.99619e+12
Net polarized spins: 7.622e+09 = 7.62 billion
Spins moved from equal populations: 3.811e+09
Thermal spread of net number: 3.16e+06
Spread / net number: 4.15e-04
Magnetic moment of the dangling-bond spins: 7.076e-14 A m2
NEGLECTED EFFECTS (rough model inputs)
Relative permittivity: 2.7; U: 0.3 eV
Neutral fraction, middle of window: 0.9970
Neutral fraction, edge of window: 0.6667
Face-field difference, all charged: 6.70 MV/cm
Face-field difference assumed: 1.0 MV/cm
Net charged fraction at that field: 14.9 %
Net spins left, one-sign bond charge: 6.48e+09
Exchange J0: 1.0 eV; decay length a: 0.3 nm
Distance where J = kT: 0.548 nm
Chance of a neighbour that close: 6.90e-04
Polarization fraction lost to exchange: 7.20e-04
Length n^(-1/3), beyond mean nearest neighbour: 10.0 nm
Dipole field at that distance: 1.86 microtesla
Dipole field / applied field: 5.5e-06
Assumed g shift: 0.003; effect: 0.15 %
Net spins at 378 K: 6.049e+09
Change from 300 K: -20.6 %
PASS
```
